# A finite-volume electromigration solver with void opening and atom balance: test program

```python
# RESULT UNDER TEST: after a blocked line end turns into a zero-stress void,
#   void length = (1/B) * integral over the line of (initial stress - stress).
# Stress (tension positive) obeys d(stress)/dt = dq/dx,
#   q = kappa * (d(stress)/dx + G),  kappa = D*B*Omega/(k*T),  G = e*Z*rho*j/Omega.
# B: effective modulus, Omega: atomic volume, D: effective atomic diffusivity,
# Z: size of effective charge, rho: resistivity, j: current density.
# The void grows at the rate q(0)/B. Solver units: micrometre, hour, MPa.
# Void "age" means time since the void opened.
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq


@dataclass
class Line:
    length: float
    drive: float      # G, MPa/um
    kappa: float      # um^2/h
    modulus: float    # MPa
    initial: float    # MPa
    critical: float   # MPa


GAMMA = 1.0 - 1.0 / np.sqrt(2.0)


def advance(stress, dt, line, void, activation=0.0):
    """One conservative two-stage implicit step.
    Returns new stress, integrated surface flux, and end-of-step flux times dt.
    activation (1/MPa) makes the diffusivity grow as exp(activation*stress)."""
    n = stress.size
    h = line.length / n
    mobility = np.full(n + 1, line.kappa)
    mobility[1:-1] *= np.exp(activation * 0.5 * (stress[1:] + stress[:-1]))
    coupling = mobility / h
    wind = mobility * line.drive
    coupling[-1] = wind[-1] = 0.0
    if void:
        coupling[0] *= 2.0          # surface is half a cell from the centre
    else:
        coupling[0] = wind[0] = 0.0

    def face_flux(s):
        return coupling * np.diff(np.concatenate(([0.0], s, [0.0]))) + wind

    g = GAMMA * dt / h
    bands = np.zeros((3, n))
    bands[0, 1:] = -g * coupling[1:-1]
    bands[1] = 1.0 + g * (coupling[:-1] + coupling[1:])
    bands[2, :-1] = -g * coupling[1:-1]
    source = g * np.diff(wind)
    first = solve_banded((1, 1), bands, stress + source)
    q1 = face_flux(first)
    known = stress + (1.0 - GAMMA) * dt * np.diff(q1) / h + source
    second = solve_banded((1, 1), bands, known)
    q2 = face_flux(second)
    collected = dt * ((1.0 - GAMMA) * q1[0] + GAMMA * q2[0])
    return second, collected, dt * q2[0]


def simulate(line, cells, steps, span, ages=(), activation=0.0):
    """Returns nucleation time (None if no void) and rows, one per age:
    void length, stored length, void length from end-of-step flux, anode stress."""
    h = line.length / cells
    stress = np.full(cells, line.initial)
    clock = span * (np.arange(steps + 1) / steps) ** 4

    def end_stress(s):
        return s[0] + 0.5 * line.drive * h

    nucleation = None
    for start, dt in zip(clock[:-1], np.diff(clock)):
        trial = advance(stress, dt, line, False, activation)[0]
        if end_stress(trial) >= line.critical:
            def excess(d):
                state = advance(stress, d, line, False, activation)[0]
                return end_stress(state) - line.critical
            hit = brentq(excess, 0.0, dt)
            stress = advance(stress, hit, line, False, activation)[0]
            nucleation = start + hit
            break
        stress = trial
    if nucleation is None:
        return None, np.empty((0, 4))
    ages = np.asarray(ages, dtype=float)
    void_clock = np.union1d(clock, ages)
    void = crude = 0.0
    rows = []
    for start, end in zip(void_clock[:-1], void_clock[1:]):
        stress, gain, crude_gain = advance(stress, end - start, line, True, activation)
        void += gain / line.modulus
        crude += crude_gain / line.modulus
        if np.any(ages == end):
            stored = h * np.sum(line.initial - stress) / line.modulus
            anode = stress[-1] - 0.5 * line.drive * h
            rows.append((void, stored, crude, anode))
    return nucleation, np.array(rows)


# ---------- rough typical copper interconnect under accelerated test ----------
temperature = 573.0        # K
omega = 0.0118e-27         # m^3
modulus = 30e9             # Pa
charge_number = 1.0
resistivity = 4e-8         # ohm m
current_density = 2e10     # A/m^2
diffusivity = 1e-16        # m^2/s
width = 0.2                # um, square cross-section
thermal = const.k * temperature
force = const.e * charge_number * resistivity * current_density
line = Line(length=50.0,
            drive=force / omega * 1e-12,
            kappa=diffusivity * modulus * omega / thermal * 1e12 * 3600.0,
            modulus=modulus * 1e-6, initial=50.0, critical=200.0)
L, G, K, B = line.length, line.drive, line.kappa, line.modulus
span = 1000.0
ages = np.array([0.1, 1.0, 10.0, 100.0, 1000.0])

# ---------- independent analytic series ----------
odd = np.arange(1, 4001, 2)


def blocked_end_stress(t):
    decay = np.exp(-(odd * np.pi) ** 2 * K * t / L**2)
    return line.initial + G * L * (0.5 - np.sum(4 * decay / (odd * np.pi) ** 2))


series_nucleation = brentq(lambda t: blocked_end_stress(t) - line.critical, 1e-3, span)
terms = 200000
mu = (np.arange(terms) + 0.5) * np.pi
amplitude = 2.0 * (line.initial + 0.5 * G * L) / mu
for n in odd[:20]:
    nu = n * np.pi
    left = np.exp(-nu**2 * K * series_nucleation / L**2)
    amplitude -= 2.0 * G * L * 4.0 * left / nu**2 * mu / (mu**2 - nu**2)


def series_void(age):
    """Time integral of the analytic surface flux, divided by B."""
    total = np.sum(amplitude / mu * (1.0 - np.exp(-mu**2 * K * age / L**2)))
    tail = 2.0 * line.critical / (np.pi**2 * terms)   # remaining 1/mu^2 terms
    return L / B * (total + tail)


exact = np.array([series_void(a) for a in ages])

# ---------- solver runs with mesh and time steps refined together ----------
meshes = [(50, 100), (100, 200), (200, 400), (400, 800)]
runs = [simulate(line, c, s, span, ages) for c, s in meshes]
errors = [np.max(np.abs(r[1][1:4, 0] / exact[1:4] - 1.0)) for r in runs]
nucleation, rows = runs[-1]
void, stored, crude, anode = rows.T
mesh_shift = np.max(np.abs(void[1:] / runs[-2][1][1:, 0] - 1.0))
balance_error = np.max(np.abs(void / stored - 1.0))
crude_error = abs(crude[2] / stored[2] - 1.0)

assert balance_error < 1e-8                               # coding of the balance
assert np.max(np.abs(stored[1:] / exact[1:] - 1)) < 1e-3  # independent balance
assert errors[0] / errors[-1] > 16 and errors[-1] < 1e-3  # faster than first order
assert crude_error > 1e-3                                 # wrong flux spoils balance
assert abs(nucleation / series_nucleation - 1.0) < 1e-3

long_line_time = np.pi * (line.critical - line.initial) ** 2 / (4 * G**2 * K)
assert abs(long_line_time / nucleation - 1.0) < 0.02      # far end is felt weakly
early = 2.0 * line.critical / B * np.sqrt(K * ages[0] / np.pi)
assert abs(early / void[0] - 1.0) < 0.01                  # leading early-time term
final_initial = line.initial * L / B
final_wind = G * L**2 / (2.0 * B)
final = final_initial + final_wind
assert abs(void[-1] / final - 1.0) < 1e-4
assert abs(anode[-1] / (-G * L) - 1.0) < 1e-4

safe_length = 2.0 * (line.critical - line.initial) / G
below = simulate(replace(line, length=0.99 * safe_length), 50, 200, span)[0]
above = simulate(replace(line, length=1.01 * safe_length), 50, 200, span)[0]
assert below is None and above is not None

# ---------- sizes of neglected effects ----------
activation = omega / thermal * 1e6       # activation volume taken as Omega
soft_time, soft_rows = simulate(line, 200, 400, span, ages, activation)
assert np.max(np.abs(soft_rows[:, 0] / soft_rows[:, 1] - 1.0)) < 1e-8
moving = brentq(lambda v: v - final_initial - G * (L - v) ** 2 / (2 * B), 0.0, L)
surface_energy = 1.7                    # J/m^2, rough
capillary = 2.0 * surface_energy / (0.5 * width * 1e-6) * 1e-6
capillary_loss = capillary * L / B
oxide_thickness, oxide_conductivity = 1e-6, 1.0   # m, W/(m K), rough
heating = (current_density**2 * resistivity * width * 1e-6
           * oxide_thickness / oxide_conductivity)
barrier = 0.9                           # eV, rough
speedup = np.exp(barrier * const.e / const.k
                 * (1 / temperature - 1 / (temperature + heating)))
span_age = brentq(lambda a: series_void(a) - width, 0.1, span)

print(f"temperature {temperature:.0f} K; line length {L:.0f} um")
print(f"line width = thickness {width:.2f} um")
print(f"current density {current_density*1e-10:.1f} MA/cm2")
print(f"resistivity {resistivity*1e8:.1f} uohm cm; |Z*| {charge_number:.1f}")
print(f"atomic volume {omega*1e27:.4f} nm3; modulus B {modulus*1e-9:.0f} GPa")
print(f"atomic diffusivity {diffusivity*1e4:.1e} cm2/s")
print(f"initial stress {line.initial:.0f} MPa; critical {line.critical:.0f} MPa")
print(f"wind gradient G {G:.3f} MPa/um")
print(f"stress diffusivity kappa {K:.3f} um2/h")
print(f"diffusion time L^2/kappa {L**2/K:.1f} h")
print(f"longest void-free line {safe_length:.2f} um")
print(f"  0.99 of it: void formed? {below is not None}")
print(f"  1.01 of it: void formed? {above is not None}")
print(f"nucleation time, solver {nucleation:.4f} h")
print(f"nucleation time, series {series_nucleation:.4f} h")
print(f"nucleation time, long-line formula {long_line_time:.4f} h")
print("age (h) | void, stored, series void (um)")
for a, v, s, e in zip(ages, void, stored, exact):
    print(f"  {a:7.1f} | {v:.6f} {s:.6f} {e:.6f}")
print(f"early-growth formula at {ages[0]:.1f} h: {early:.6f} um")
print(f"largest relative balance error {balance_error:.1e}")
print(f"balance error, end-of-step flux, 10 h: {100*crude_error:.2f} %")
print("cells, steps | largest relative void error, 1 to 100 h")
for (c, s), err in zip(meshes, errors):
    print(f"  {c:4d} {s:4d} | {err:.2e}")
print(f"last refinement shifts void (age >= 1 h) by {100*mesh_shift:.4f} %")
print(f"final void length, formula {final:.5f} um")
print(f"  from initial tension {final_initial:.5f} um")
print(f"  from electron wind {final_wind:.5f} um")
print(f"final void volume {final*width**2:.5f} um3")
print(f"atoms moved from void {final*width**2*1e-18/omega:.3e}")
print(f"final anode stress {anode[-1]:.1f} MPa")
print("NEGLECTED EFFECTS")
print(f"Omega*critical stress/(kT) {activation*line.critical:.3f}")
print(f"stress-dependent D: nucleation {soft_time:.2f} h")
print(f"stress-dependent D: void at 10 h {soft_rows[2,0]:.4f} um")
print(f"stress-dependent D: void at 100 h {soft_rows[3,0]:.4f} um")
print(f"final void with moving surface, density linear in stress {moving:.5f} um")
print(f"surface energy {surface_energy:.1f} J/m2: tension {capillary:.1f} MPa")
print(f"  final void shorter by {capillary_loss:.4f} um")
print(f"oxide {oxide_thickness*1e6:.1f} um, {oxide_conductivity:.1f} W/(m K)")
print(f"  Joule heating, no lateral spreading {heating:.2f} K")
print(f"  D factor for {barrier:.1f} eV barrier {speedup:.3f}")
print(f"void length equals line width at age {span_age:.1f} h")
print("all good")
```

Output:

```
temperature 573 K; line length 50 um
line width = thickness 0.20 um
current density 2.0 MA/cm2
resistivity 4.0 uohm cm; |Z*| 1.0
atomic volume 0.0118 nm3; modulus B 30 GPa
atomic diffusivity 1.0e-12 cm2/s
initial stress 50 MPa; critical 200 MPa
wind gradient G 10.862 MPa/um
stress diffusivity kappa 16.109 um2/h
diffusion time L^2/kappa 155.2 h
longest void-free line 27.62 um
  0.99 of it: void formed? False
  1.01 of it: void formed? True
nucleation time, solver 9.3516 h
nucleation time, series 9.3518 h
nucleation time, long-line formula 9.2975 h
age (h) | void, stored, series void (um)
      0.1 | 0.009567 0.009567 0.009572
      1.0 | 0.030954 0.030954 0.030956
     10.0 | 0.114845 0.114845 0.114846
    100.0 | 0.436176 0.436176 0.436176
   1000.0 | 0.535926 0.535926 0.535926
early-growth formula at 0.1 h: 0.009548 um
largest relative balance error 2.2e-12
balance error, end-of-step flux, 10 h: 0.58 %
cells, steps | largest relative void error, 1 to 100 h
    50  100 | 3.84e-03
   100  200 | 9.54e-04
   200  400 | 2.37e-04
   400  800 | 5.92e-05
last refinement shifts void (age >= 1 h) by 0.0178 %
final void length, formula 0.53593 um
  from initial tension 0.08333 um
  from electron wind 0.45259 um
final void volume 0.02144 um3
atoms moved from void 1.817e+09
final anode stress -543.1 MPa
NEGLECTED EFFECTS
Omega*critical stress/(kT) 0.298
stress-dependent D: nucleation 8.37 h
stress-dependent D: void at 10 h 0.1181 um
stress-dependent D: void at 100 h 0.4228 um
final void with moving surface, density linear in stress 0.52645 um
surface energy 1.7 J/m2: tension 34.0 MPa
  final void shorter by 0.0567 um
oxide 1.0 um, 1.0 W/(m K)
  Joule heating, no lateral spreading 3.20 K
  D factor for 0.9 eV barrier 1.107
void length equals line width at age 23.7 h
all good
```
